# Conductivity of a thin metal film limited by diffuse surfaces: test program

```python
"""
Result under test: a metal film whose subbands n = 1..N each relax at the
fully diffuse rate v_n/d, without bulk scattering, has the finite conductivity
    sigma = sigma_d * [H_N - N(N+1)/(2 kappa^2)]
          ~ sigma_d * [ln(kappa) + gamma - 1/2]       for large kappa,
while the classical angular integrals diverge as the bulk path grows.

Symbols: d thickness, kF Fermi wave number, kappa = kF d/pi, N = floor(kappa),
H_N harmonic number, gamma Euler's constant, u = v_z/vF,
sigma_d = e^2 kF^2 d/(2 pi^2 hbar), L bulk mean free path.
Hard walls, parabolic band, spin degeneracy 2. SI units inside the program.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

e, hbar, m, kB = const.e, const.hbar, const.m_e, const.k
gamma = np.euler_gamma
nm = 1e-9


def sigma_unit(d, kF):
    return e**2 * kF**2 * d / (2 * np.pi**2 * hbar)


def subband_sum(kappa, d_over_L=0.0):
    """Explicit sum over subbands, in units of sigma_d."""
    u = np.arange(1, int(np.floor(kappa)) + 1) / kappa
    return np.sum((1 - u**2) / (u + d_over_L)) / kappa


def closed_form(kappa):
    N = int(np.floor(kappa))
    H = np.sum(1 / np.arange(1, N + 1))
    return H - N * (N + 1) / (2 * kappa**2)


def log_law(kappa):
    return np.log(kappa) + gamma - 0.5


def box_levels(d, count, mesh):
    """Lowest levels of the hard-wall box by finite differences, in J."""
    step = d / (mesh + 1)
    values = eigh_tridiagonal(np.full(mesh, 2.0), np.full(mesh - 1, -1.0),
                              eigvals_only=True, select='i',
                              select_range=(0, count - 1))
    return values * hbar**2 / (2 * m * step**2)


x_gauss, w_gauss = np.polynomial.legendre.leggauss(200)


def kinetic_sigma(levels, d, kF, T):
    """Boltzmann conductivity: quadrature over in-plane momentum."""
    EF, kT = (hbar * kF)**2 / (2 * m), kB * T
    phi = 2 * np.pi * np.arange(16) / 16
    total = 0.0
    for E_n in levels:
        low = max(-40.0, (E_n - EF) / kT)
        if low >= 40:
            continue
        x = low + (40 - low) * (x_gauss + 1) / 2
        w = w_gauss * (40 - low) / 2
        speed = np.sqrt(2 * (EF + x * kT - E_n) / m)
        vx2 = (speed[:, None] * np.cos(phi)[None, :])**2
        angular = vx2.sum(axis=1) * 2 * np.pi / 16
        minus_df = 1 / (4 * np.cosh(x / 2)**2)
        tau = d / np.sqrt(2 * E_n / m)
        total += tau * np.sum(w * minus_df * angular)
    return 2 * e**2 / d * m / hbar**2 / (4 * np.pi**2) * total


# classical angular integrals, with ln(u) as integration variable
xg, wg = np.polynomial.legendre.leggauss(400)
u_grid = np.exp(15 * (xg - 1))
u_weight = 15 * wg * u_grid
zg, zw = np.polynomial.legendre.leggauss(60)
z_grid, z_weight = (zg + 1) / 2, zw / 2


def classical_rate(L_over_d):
    """Rate v_z/d plus bulk rate, continuous angles, units of sigma_d."""
    return np.sum(u_weight * (1 - u_grid**2) / (u_grid + 1 / L_over_d))


def fuchs(L_over_d):
    """Diffuse walls resolved in depth z, units of sigma_d."""
    flown = z_grid[None, :] / (L_over_d * u_grid[:, None])
    depth_mean = -np.expm1(-flown) @ z_weight
    return L_over_d * np.sum(u_weight * (1 - u_grid**2) * depth_mean)


# ---------------------------------------------------------------- tests
kF, L, T = 13.6 / nm, 40 * nm, 300.0

# closed form against diagonalized levels and momentum quadrature
for d_test in (1.7 * nm, 2.5 * nm):
    kap = kF * d_test / np.pi
    lev = box_levels(d_test, int(kap) + 4, 2000)
    ref = kinetic_sigma(lev, d_test, kF, 5.0)
    assert abs(sigma_unit(d_test, kF) * closed_form(kap) / ref - 1) < 2e-4

# logarithm, its constant and its first remainder
for kap in (200.0, 200.25, 200.5, 350.8):
    f = kap - np.floor(kap)
    remainder = (subband_sum(kap) - log_law(kap)) * kap**2
    assert abs(remainder - (f * (1 - f) - 1 / 12)) < 2 / kap

# growth with thickness at fixed kF, without jumps at subband edges
ks = np.linspace(1.01, 30, 4000)
assert np.all(np.diff([k * subband_sum(k) for k in ks]) > 0)
for edge in (2, 7, 20):
    a, b = edge - 1e-9, edge + 1e-9
    assert abs(b * subband_sum(b) - a * subband_sum(a)) < 1e-6

# classical integrals grow without bound; Fuchs has half the coefficient
for r in (1e4, 1e6):
    assert abs(classical_rate(r) - (np.log(r) - 0.5)) < 1e-3
    assert abs(fuchs(r) - 0.5 * (np.log(r) + 1 - gamma)) < 1e-3
rise_rate = classical_rate(1e6) - classical_rate(1e4)
rise_fuchs = fuchs(1e6) - fuchs(1e4)
assert abs(rise_rate / rise_fuchs - 2) < 1e-3

# the subband sum saturates instead
rise_quantum = subband_sum(43.3, 1e-6) - subband_sum(43.3, 1e-4)
assert 0 < rise_quantum < 0.01 * rise_rate

# quantization acts like a bulk path exp(gamma) * kappa * d
kap = 5000.5
assert abs(classical_rate(np.exp(gamma) * kap) - subband_sum(kap)) < 1e-3

# ------------------------------------------------------- worked example
d = 10 * nm
kappa = kF * d / np.pi
N = int(kappa)
s_d = sigma_unit(d, kF)
s_sum = subband_sum(kappa)
sigma = s_d * s_sum
u = np.arange(1, N + 1) / kappa


def rho(s):
    """Resistivity in micro-ohm cm from conductivity in S/m."""
    return 1e8 / s


print("INPUT (rough copper-like values)")
print(f"kF = {kF*nm:.1f} 1/nm, d = {d/nm:.0f} nm, L = {L/nm:.0f} nm, T = {T:.0f} K")
print("SURFACE SCATTERING ONLY, d = 10 nm")
print(f"kappa = kF d/pi = {kappa:.3f}, N = {N}")
print(f"harmonic number H_N = {np.sum(1/np.arange(1, N+1)):.4f}")
print(f"N(N+1)/(2 kappa^2) = {N*(N+1)/(2*kappa**2):.4f}")
print(f"sigma/sigma_d, explicit sum = {s_sum:.5f}")
print(f"sigma/sigma_d, log law      = {log_law(kappa):.5f}")
print(f"sigma_d = {s_d:.4e} S/m")
print(f"sigma = {sigma:.4e} S/m, resistivity = {rho(sigma):.3f} uOhm cm")
share_j = (1 - u[0]**2) / u[0] / np.sum((1 - u**2) / u)
share_n = (1 - u[0]**2) / np.sum(1 - u**2)
print(f"lowest subband: {100*share_j:.1f} % of current, {100*share_n:.1f} % of electrons")
print(f"flight length of lowest subband vF*tau_1 = {kappa*d/nm:.0f} nm")
L_eff = np.exp(gamma) * kappa * d
print(f"equivalent bulk path L_eff = {L_eff/nm:.0f} nm")

print("THICKNESS TABLE (surface only; last column adds bulk path L)")
print("d nm | kappa | sigma S/m | log law S/m | sigma/d S/m/nm | rho | rho+bulk uOhm cm")
for t in (2.5, 5, 10, 20, 40):
    k, unit = kF * t * nm / np.pi, sigma_unit(t * nm, kF)
    s, law = unit * subband_sum(k), unit * log_law(k)
    assert abs(law / s - 1) < 2e-3
    both = unit * subband_sum(k, t * nm / L)
    print(f"{t:4.1f} | {k:6.2f} | {s:.3e} | {law:.3e} | {s/t:.3e} | {rho(s):.3f} | {rho(both):.3f}")

print("CLASSICAL INTEGRALS AGAINST SUBBAND SUM, d = 10 nm, units of sigma_d")
print("L/d | rate model, classical | Fuchs | subband sum")
for r in (4, 1e2, 1e4, 1e6):
    print(f"{r:.0e} | {classical_rate(r):.3f} | {fuchs(r):.3f} | {subband_sum(kappa, 1/r):.3f}")

print("WHAT THE MODEL NEGLECTS, d = 10 nm")
sigma_bulk = e**2 * kF**2 * L / (3 * np.pi**2 * hbar)
sigma_both = s_d * subband_sum(kappa, d / L)
print(f"bulk resistivity for L: {rho(sigma_bulk):.3f} uOhm cm")
print(f"bulk and surface resistivities simply added: {rho(sigma_bulk)+rho(sigma):.3f} uOhm cm")
print(f"bulk and surface rates in each subband: {rho(sigma_both):.3f} uOhm cm")
print(f"same rates, classical angles: {rho(s_d*classical_rate(L/d)):.3f} uOhm cm")
print(f"Fuchs diffuse film with L: {rho(s_d*fuchs(L/d)):.3f} uOhm cm")
d_cross = np.sqrt(np.pi * L / (np.exp(gamma) * kF))
print(f"thickness at which L_eff = L: {d_cross/nm:.2f} nm")

levels = box_levels(d, N + 6, 8000)
coarse = box_levels(d, N + 6, 4000)
width = hbar * np.sqrt(2 * levels / m) / d
ratio = width[:-1] / np.diff(levels)
print(f"level width from wall scattering alone/spacing: n=1 {ratio[0]:.3f}, n=N {ratio[N-1]:.3f}")
print(f"subband spacing: n=1 {1e3*(levels[1]-levels[0])/e:.1f} meV, "
      f"n=N {1e3*(levels[N]-levels[N-1])/e:.0f} meV; kT {1e3*kB*T/e:.1f} meV")
cold, warm = (kinetic_sigma(levels, d, kF, t) for t in (5.0, T))
print(f"change of sigma from 5 K to 300 K by smearing: {100*(warm/cold-1):.1e} %")
mesh_shift = kinetic_sigma(coarse, d, kF, 5.0) / cold - 1
assert abs(cold / sigma - 1) < 2e-4
print(f"mesh 8000 -> 4000 shifts quadrature sigma by {100*mesh_shift:.1e} %")


def density_gap(k):
    kn = np.arange(1, int(k * d / np.pi) + 1) * np.pi / d
    return np.sum(k**2 - kn**2) / (2 * np.pi * d) / (kF**3 / (3 * np.pi**2)) - 1


k_fixed = brentq(density_gap, 0.9 * kF, 1.3 * kF)
s_fixed = sigma_unit(d, k_fixed) * subband_sum(k_fixed * d / np.pi)
print(f"bulk density kept in hard walls: kF {100*(k_fixed/kF-1):+.2f} %, "
      f"sigma {100*(s_fixed/sigma-1):+.2f} %")
s_square = np.sum((1 - u**2) / u**2) / kappa
print(f"rate vF*u^2/d instead of vF*u/d: sigma larger by factor {s_square/s_sum:.1f}")
R = 0.25
alpha = L / d * R / (1 - R)
grain = quad(lambda c: 3 * c**3 / (c + alpha), 0, 1)[0]
print(f"grain boundaries (R = {R}, spacing d): alpha = {alpha:.3f}, "
      f"bulk resistivity -> {rho(sigma_bulk*grain):.2f} uOhm cm")
print("no test failed")
```

Running it gives:

```
INPUT (rough copper-like values)
kF = 13.6 1/nm, d = 10 nm, L = 40 nm, T = 300 K
SURFACE SCATTERING ONLY, d = 10 nm
kappa = kF d/pi = 43.290, N = 43
harmonic number H_N = 4.3500
N(N+1)/(2 kappa^2) = 0.5048
sigma/sigma_d, explicit sum = 3.84521
sigma/sigma_d, log law      = 3.84514
sigma_d = 2.2808e+07 S/m
sigma = 8.7703e+07 S/m, resistivity = 1.140 uOhm cm
lowest subband: 26.0 % of current, 3.5 % of electrons
flight length of lowest subband vF*tau_1 = 433 nm
equivalent bulk path L_eff = 771 nm
THICKNESS TABLE (surface only; last column adds bulk path L)
d nm | kappa | sigma S/m | log law S/m | sigma/d S/m/nm | rho | rho+bulk uOhm cm
 2.5 |  10.82 | 1.402e+07 | 1.402e+07 | 5.609e+06 | 7.131 | 9.722
 5.0 |  21.65 | 3.595e+07 | 3.595e+07 | 7.190e+06 | 2.782 | 5.431
10.0 |  43.29 | 8.770e+07 | 8.770e+07 | 8.770e+06 | 1.140 | 3.613
20.0 |  86.58 | 2.070e+08 | 2.070e+08 | 1.035e+07 | 0.483 | 2.698
40.0 | 173.16 | 4.773e+08 | 4.773e+08 | 1.193e+07 | 0.210 | 2.205
CLASSICAL INTEGRALS AGAINST SUBBAND SUM, d = 10 nm, units of sigma_d
L/d | rate model, classical | Fuchs | subband sum
4e+00 | 1.259 | 0.979 | 1.213
1e+02 | 4.125 | 2.517 | 3.316
1e+04 | 8.711 | 4.817 | 3.838
1e+06 | 13.316 | 7.119 | 3.845
WHAT THE MODEL NEGLECTS, d = 10 nm
bulk resistivity for L: 1.644 uOhm cm
bulk and surface resistivities simply added: 2.784 uOhm cm
bulk and surface rates in each subband: 3.613 uOhm cm
same rates, classical angles: 3.483 uOhm cm
Fuchs diffuse film with L: 4.479 uOhm cm
thickness at which L_eff = L: 2.28 nm
level width from wall scattering alone/spacing: n=1 0.212, n=N 0.315
subband spacing: n=1 11.3 meV, n=N 327 meV; kT 25.9 meV
change of sigma from 5 K to 300 K by smearing: 5.7e-05 %
mesh 8000 -> 4000 shifts quadrature sigma by 7.1e-04 %
bulk density kept in hard walls: kF +0.58 %, sigma +1.31 %
rate vF*u^2/d instead of vF*u/d: sigma larger by factor 18.0
grain boundaries (R = 0.25, spacing d): alpha = 1.333, bulk resistivity -> 4.65 uOhm cm
no test failed
```
